\section{Scale length of a thin channel with anisotropic permittivity}

A symmetric double-gate transistor has a channel $|y|<t/2$ between two insulators of thickness $t_i$. Transport runs along $x$, and nothing varies along the third direction. The principal axes of the channel's permittivity lie along the coordinate axes, with relative values $\varepsilon_p$ along $x$ (in plane) and $\varepsilon_n$ along $y$ (out of plane). The insulators are isotropic with relative permittivity $\varepsilon_i$. Channel and insulators are free of charge and described by local permittivities. The potential $\phi$ is measured from the common potential of the two gates, so $\phi=0$ at $|y|=t/2+t_i$, and $\phi$ is even in $y$. The abbreviation $r=\sqrt{\varepsilon_p/\varepsilon_n}$ is used throughout.

\subsection*{Problem 1: the eigenvalue equation}

Find the condition on $k>0$ under which a disturbance $\phi=f(y)\,e^{-kx}$ can decay from the source end into the channel.

\textbf{Solution.} Gauss's law in the channel reads
\begin{equation}
\varepsilon_p\,\frac{\partial^2\phi}{\partial x^2}+\varepsilon_n\,\frac{\partial^2\phi}{\partial y^2}=0 .
\label{eq:laplace}
\end{equation}
For the mode it becomes $f''=-r^2k^2f$, whose even solution is $f=A\cos(rky)$. In the upper insulator $f''=-k^2f$, and the solution that vanishes at the gate is $f=B\sin[k(t/2+t_i-y)]$. Continuity of the potential and of the normal displacement at $y=t/2$ gives
\begin{equation}
\begin{aligned}
A\cos(rkt/2)&=B\sin(kt_i),\\
\varepsilon_n rk\,A\sin(rkt/2)&=\varepsilon_i k\,B\cos(kt_i).
\end{aligned}
\label{eq:match}
\end{equation}
A nonzero solution requires the determinant of this system to vanish. Since $\varepsilon_n r=\sqrt{\varepsilon_p\varepsilon_n}$, the condition is
\begin{equation}
\tan(kt_i)\,\tan\!\left(\sqrt{\frac{\varepsilon_p}{\varepsilon_n}}\,\frac{kt}{2}\right)=\frac{\varepsilon_i}{\sqrt{\varepsilon_p\varepsilon_n}} ,
\label{eq:eigen}
\end{equation}
where both cosines are nonzero.

\subsection*{Problem 2: the slowest mode}

Show that Eq.~(\ref{eq:eigen}) has one root below the first pole of its left side. Define $\Lambda=\pi/k$ for this root and bound $\Lambda$ from below.

\textbf{Solution.} On the interval $0<k<\min[\pi/(2t_i),\,\pi/(rt)]$ both tangents are positive and strictly increasing. Their product therefore rises continuously from zero to infinity and takes the positive value on the right of Eq.~(\ref{eq:eigen}) once. This root is the smallest positive one, so its mode decays most slowly, as $e^{-\pi x/\Lambda}$. Because $k$ lies below both ends of the bracket,
\begin{equation}
\Lambda>2t_i ,\qquad \Lambda>rt .
\label{eq:bounds}
\end{equation}
The first bound does not contain $t$. Thinning the channel at fixed $t_i$ therefore cannot bring $\Lambda$ to zero.

\subsection*{Problem 3: the parabolic length}

Replace the potential in the channel by a parabola, $\phi=\phi_c(x)+c(x)\,y^2$, and the potential in each insulator by a straight line in $y$. Impose Eq.~(\ref{eq:laplace}) at $y=0$ and find the decay length $\lambda$ of $\phi_c$.

\textbf{Solution.} The surface potential is $\phi_c+ct^2/4$, and the normal derivative at the surface is $ct$. Continuity of the displacement gives
\begin{equation}
\varepsilon_n ct=-\frac{\varepsilon_i}{t_i}\left(\phi_c+\frac{ct^2}{4}\right),
\qquad
c=-\frac{\phi_c}{\varepsilon_n t t_i/\varepsilon_i+t^2/4}.
\end{equation}
At the centre, Eq.~(\ref{eq:laplace}) reads $\varepsilon_p\phi_c''+2\varepsilon_n c=0$. Hence $\phi_c''=\phi_c/\lambda^2$ with
\begin{equation}
\lambda^2=\frac{\varepsilon_p\,t\,t_i}{2\varepsilon_i}+\frac{\varepsilon_p}{\varepsilon_n}\,\frac{t^2}{8}.
\label{eq:parabolic}
\end{equation}
The decaying solution is $e^{-x/\lambda}$, so the length to compare with $\Lambda$ is $\pi\lambda$. It vanishes for $t\to0$, in conflict with Eq.~(\ref{eq:bounds}).

\subsection*{Problem 4: the two-dimensional channel limit}

Expand $\Lambda$ for $t\to0$ at fixed $t_i$ and fixed permittivities, up to the first term that contains $\varepsilon_n$.

\textbf{Solution.} Since $k<\pi/(2t_i)$ stays bounded, the second tangent in Eq.~(\ref{eq:eigen}) tends to zero. The first must then diverge, so $kt_i\to\pi/2$. Write $kt_i=\pi/2-\delta$, $u=rkt/2$ and $s=\sqrt{\varepsilon_p\varepsilon_n}/\varepsilon_i$. Equation~(\ref{eq:eigen}) becomes $\tan\delta=s\tan u$, and therefore
\begin{equation}
\delta=su+\frac{s-s^3}{3}\,u^3+O(u^5).
\label{eq:delta}
\end{equation}
With $sr=\varepsilon_p/\varepsilon_i$, the first term is $su=\varepsilon_p kt/(2\varepsilon_i)$. Inserting $\delta$ into $kt_i+\delta=\pi/2$ and multiplying by $2/k$ gives $\Lambda$ on the right. In the cubic term $k$ may be replaced by its limit $\pi/(2t_i)$, with the result
\begin{equation}
\Lambda=2t_i+\frac{\varepsilon_p}{\varepsilon_i}\,t
+\frac{\pi^2t^3}{48\,t_i^2}\left(\frac{\varepsilon_p^2}{\varepsilon_i\varepsilon_n}-\frac{\varepsilon_p^3}{\varepsilon_i^3}\right)+O(t^4).
\label{eq:thin}
\end{equation}
The limit is $2t_i$: the scale length is set by the insulator. In this limit the potential in the insulator follows a quarter period of a sine. The straight line of Problem 3 omits this curvature, which is why $\lambda$ vanishes while $\Lambda$ does not.

\subsection*{Problem 5: the channel as a polarizable sheet}

Obtain the linear term of Eq.~(\ref{eq:thin}) from the flux balance of the whole channel, and explain why it does not contain $\varepsilon_n$.

\textbf{Solution.} Integrate Eq.~(\ref{eq:laplace}) for the mode over the channel thickness and use the continuity of the displacement at both surfaces:
\begin{equation}
\varepsilon_p k^2\int_{-t/2}^{t/2}f\,dy=2\varepsilon_i k\,B\cos(kt_i).
\label{eq:sheet}
\end{equation}
Across the channel $f$ is a cosine of an argument no larger than $rkt/2$, so it departs from its surface value by a relative amount of order $t^2$. To leading order the integral is $tB\sin(kt_i)$, and
\begin{equation}
\cot(kt_i)=\frac{\varepsilon_p kt}{2\varepsilon_i}.
\end{equation}
With $kt_i=\pi/2-\delta$ this gives $\delta=\varepsilon_p kt/(2\varepsilon_i)$ to first order, which is the linear term found before. The channel enters through the product $\varepsilon_p t$, the in-plane response of a sheet. The out-of-plane permittivity governs the variation of $f$ across the channel, which does not contribute at this order.

\subsection*{Problem 6: few-layer black phosphorus with Al$_2$O$_3$}

A few-layer black phosphorus channel is modelled as a uniform slab with assumed relative permittivities $\varepsilon_p=$ 12 along transport and $\varepsilon_n=$ 8 normal to the layers. Each Al$_2$O$_3$ film is modelled as isotropic, with an assumed relative permittivity $\varepsilon_i=$ 9 and a given thickness of 5~nm. Compare $\Lambda$, its linear approximation and $\pi\lambda$ for channels of 1, 2 and 3~nm. For the 2~nm channel, find how far the slowest mode has decayed at 10~nm from the source end, and decide whether halving $t$ or halving $t_i$ shortens $\Lambda$ more.

\textbf{Solution.} With $q=kt_i$, the smallest root of Eq.~(\ref{eq:eigen}) gives $\Lambda=\pi t_i/q$. The linear approximation keeps the first two terms of Eq.~(\ref{eq:thin}), and $\lambda$ follows from Eq.~(\ref{eq:parabolic}). All lengths in the table are in nm.

\begin{center}
\begin{tabular}{cccc}
\hline
$t$ & $\Lambda$ from Eq.~(\ref{eq:eigen}) & $2t_i+\varepsilon_p t/\varepsilon_i$ & $\pi\lambda$ \\
\hline
1 & 11.33 & 11.33 & 5.895 \\
2 & 12.65 & 12.67 & 8.556 \\
3 & 13.96 & 14.00 & 10.74 \\
\hline
\end{tabular}
\end{center}

For all three thicknesses the linear approximation agrees with the root to better than 1 percent, while $\pi\lambda$ lies below $\Lambda$. For the two thinner channels $\pi\lambda$ is even smaller than $2t_i$ and thus violates the bound of Eq.~(\ref{eq:bounds}).

In the 2~nm channel, the slowest mode at 10~nm from the source end retains a fraction $e^{-\pi x/\Lambda}=$ 0.0835 of its initial amplitude. The parabolic length would give $e^{-x/\lambda}=$ 0.0254, less than a third of that value. It therefore overstates the screening by the gates.

Halving the channel thickness from 2 to 1~nm shortens $\Lambda$ by 1.32~nm. Halving the insulator thickness at $t=$ 2~nm shortens it by 5.02~nm, to 7.63~nm. For this model channel, halving the insulator thickness is the more effective of the two changes.